# Comment on inferring piezoelectricity from a missing inversion centre in class 432

## The argument under comment

The argument concerns a strained film of a cubic wide-gap oxide, ordered LiGa5O8, whose point group is 432. It runs as follows. A crystal with an inversion centre cannot be piezoelectric. Point group 432 consists of rotations and has no inversion centre. The oxide is therefore piezoelectric, and since it is cubic it has one coefficient \(e_{14}\), as zinc-blende crystals do. A (111) film under misfit strain should then carry a polarization charge comparable with that of a zinc-blende nitride film, and this charge could be used to form a channel without doping.

The first two statements are correct. The third does not follow from them, and the film estimate rests on it. The question to settle is which linear piezoelectric coefficients the rotations of 432 allow.

## What the missing centre establishes

For a uniform strain \(\varepsilon_{jk}\) in a crystal without applied field, the linear response is

\[
P_i=\sum_{jk}e_{ijk}\,\varepsilon_{jk},\qquad e_{ijk}=e_{ikj}.
\]

The last two indices may be taken as symmetric because strain is symmetric: the antisymmetric part of a displacement gradient is a rotation of the body, not a deformation.

Inversion reverses \(P\) and leaves strain unchanged. If inversion is a symmetry, the same strain must produce both \(P\) and \(-P\), so \(P=0\). If it is not, this particular reason for a zero is absent. Every other operation of the group still imposes its own condition, and the argument never examines those conditions.

## The conditions set by the rotations

Take \(x,y,z\) along the cube edges and write \(e(\mathbf a,\mathbf b,\mathbf c)=\sum a_ib_jc_k\,e_{ijk}\), so that \(e_{zxy}=e(\hat z,\hat x,\hat y)\). If \(R\) is a symmetry of the crystal, rotating the strain must rotate the polarization with it, which means

\[
e(R\mathbf a,R\mathbf b,R\mathbf c)=e(\mathbf a,\mathbf b,\mathbf c).
\]

**Half turns.** The half turn about \(z\) sends \(x\to-x\), \(y\to-y\), \(z\to z\). Let \(n_x,n_y,n_z\) be the numbers of times the letters occur in the index triple, so \(n_x+n_y+n_z=3\). The component is multiplied by \((-1)^{n_x+n_y}\). It can survive only if \(n_x+n_y\) is even, which makes \(n_z\) odd. The half turns about \(x\) and \(y\) require \(n_x\) and \(n_y\) to be odd as well. Three odd numbers that add to 3 are all equal to 1. The remaining candidates are

\[
e_{xyz}=e_{xzy},\qquad e_{yzx}=e_{yxz},\qquad e_{zxy}=e_{zyx}.
\]

**Quarter turns.** The quarter turn about \(z\) sends \(x\to y\), \(y\to-x\), \(z\to z\). Hence

\[
e_{zxy}=e(\hat z,\hat y,-\hat x)=-e_{zyx}=-e_{zxy}.
\]

The second equality uses linearity and the third the symmetry of the strain indices. A number equal to its own negative is zero. The quarter turn about \(x\) (\(y\to z\), \(z\to-y\)) gives

\[
e_{xyz}=e(\hat x,\hat z,-\hat y)=-e_{xzy}=-e_{xyz}=0,
\]

and the one about \(y\) (\(z\to x\), \(x\to-z\)) gives

\[
e_{yzx}=e(\hat y,\hat x,-\hat z)=-e_{yxz}=-e_{yzx}=0.
\]

No component is left. Because the whole tensor vanishes, it vanishes in every rotated frame, so no choice of film orientation or crystal cut can recover a linear effect.

The physical content is simple. A shear \(\varepsilon_{xy}\) stretches one face diagonal and shortens the other. A quarter turn about \(z\) exchanges the diagonals and so reverses the shear, but it leaves \(P_z\) alone. A linear response would have to change sign with the shear and also stay the same.

The result covers the other piezoelectric coefficients. The tensors \(d\), \(g\) and \(h\), which use stress, displacement field or both as variables, also have one vector index and one symmetric pair, and the proof used nothing else. For \(d\) and \(g\) the pair is symmetric because stress is symmetric when no body torques act. The converse effect vanishes too. From \(dH=\sum\sigma_{jk}\,d\varepsilon_{jk}-\sum D_i\,dE_i\), equality of mixed derivatives gives \(\partial\sigma_{jk}/\partial E_i=-\partial D_i/\partial\varepsilon_{jk}\), which at zero field is \(-e_{ijk}\).

## A count that shows where the sign matters

The number of free constants can also be found from characters. A rotation by \(\theta\) has eigenvalues \(1,e^{i\theta},e^{-i\theta}\) on vectors. With \(c=\cos\theta\), its trace is \(\chi_V=1+2c\). On symmetric tensors the eigenvalues are the products of pairs, so the trace is

\[
\chi_\varepsilon=2+2\cos\theta+2\cos2\theta=2c+4c^2=2c(1+2c).
\]

Averaging the transformation over the group projects onto the invariant tensors. The trace of this projector, the mean of \(\chi_V\chi_\varepsilon\), is their number. The 24 rotations of 432 contribute:

- identity: \(3\times6=18\)
- eight third turns, \(c=-\tfrac12\): \(0\)
- three half turns about cube edges, \(c=-1\): \(3\times(-1)(2)=-6\)
- six quarter turns, \(c=0\): \(0\)
- six half turns about face diagonals: \(6\times(-1)(2)=-12\)

The sum is \(18-6-12=0\).

The zinc-blende class \(\bar43m\) has the same first three entries, but its last twelve operations are the quarter turns and diagonal half turns each combined with inversion. Inversion changes the sign of \(\chi_V\) and not of \(\chi_\varepsilon\). The last entry becomes \(+12\), and the count is \((18-6+12)/24=1\). In the language of the previous section, the combined operation multiplies \(e_{zxy}\) by an extra \(-1\), and the condition becomes \(e_{zxy}=+e_{zxy}\), which forbids nothing.

Class 23, which lacks the last twelve operations altogether, gives \((18-6)/12=1\). Its third turn \(x\to y\to z\to x\) makes the three surviving components equal: \(e_{14}=e_{25}=e_{36}\), where \(e_{14}=e_{xyz}\) and \(P_x=2e_{14}\varepsilon_{yz}\). Neither the cubic shape nor the absence of mirrors is therefore responsible for the zero. It comes from adding proper quarter turns to the cubic axes.

The same count over all 21 crystal classes without a centre, listed in the numerical output, gives zero for 432 alone. The missing centre is thus a necessary condition that is sufficient in the other 20 classes, in the sense that symmetry then allows at least one coefficient. Symmetry does not fix its size.

The symmetry of the index pair is essential here. Without it, the quarter turn would give \(e_{zxy}=-e_{zyx}\), which a nonzero antisymmetric tensor satisfies. Class 432 does allow one such constant, multiplying the Levi-Civita symbol \(\epsilon_{ijk}\). It cannot contribute to piezoelectricity, since exchanging the summed labels gives \(\sum\epsilon_{ijk}\varepsilon_{jk}=-\sum\epsilon_{ijk}\varepsilon_{jk}=0\).

## A mechanical check

The tensor argument can be confronted with a model in which no tensor is assumed. Place one ion at the corner of a periodic cubic cell, and unit charges at all positions generated from a general point by the group, with the corner ion neutralizing them. Join ions closer than 0.75 cell edges by springs of stiffness \(e^{-4L}\), with \(L\) the bond length, relaxed in the unstrained crystal; the general point is \((0.13,0.22,0.37)\). The nonzero values quoted for this model depend on these choices; the linear zero for 432 does not. Strain the cell, let the ions find equilibrium, and compute the dipole per cell from their displacements.

In reduced units, \(\partial P_x/\partial\varepsilon_{yz}\) is \(-0.82\) for symmetry 23 and \(-1.74\) for \(\bar43m\). For 432 the largest of all the linear derivatives is \(1.6\times10^{-12}\), which is rounding error on this scale. None of the three model crystals has an inversion centre. The ions in the 432 crystal do carry charge and are free to move; their displacements produce no net dipole at first order.

## The film estimate

The estimate in the argument is a legitimate calculation for the wrong class. I repeat it for \(\bar43m\) to show what is lost when the class is 432. Stiffness, permittivity and misfit are held fixed in the comparison.

Let the isotropic in-plane misfit be \(\eta=1\,\%\), tensile, with \(C_{11},C_{12},C_{44}=290,160,155\) GPa, \(e_{14}=0.5\) C/m² and relative permittivity 10. By the threefold symmetry about the normal \(\mathbf n=(1,1,1)/\sqrt3\),

\[
\varepsilon_{ij}=\eta\,\delta_{ij}+(\varepsilon_n-\eta)n_in_j .
\]

Each diagonal element is \((2\eta+\varepsilon_n)/3\), and the trace is \(2\eta+\varepsilon_n\). Cubic elasticity reads

\[
\sigma_{ij}=C_{12}\,\mathrm{tr}\,\varepsilon\,\delta_{ij}+2C_{44}\varepsilon_{ij}+\Delta\,\varepsilon_{ii}\delta_{ij},\qquad \Delta=C_{11}-C_{12}-2C_{44},
\]

with no sum in the last term. A free surface has \(\sigma\mathbf n=0\). Since \(\varepsilon\mathbf n=\varepsilon_n\mathbf n\), this becomes

\[
C_{12}(2\eta+\varepsilon_n)+2C_{44}\varepsilon_n+\tfrac13\Delta(2\eta+\varepsilon_n)=0 .
\]

Multiplying by 3 and collecting terms gives

\[
\varepsilon_n=-\eta\,\frac{2C_{11}+4C_{12}-4C_{44}}{C_{11}+2C_{12}+4C_{44}}
=-1\,\%\times\frac{600}{1230}=-0.488\,\%.
\]

The shear is \(\varepsilon_{yz}=(\varepsilon_n-\eta)/3=-0.496\,\%\), and the other two shears are equal to it. Each component of \(P\) is \(2e_{14}\varepsilon_{yz}\), so

\[
\mathbf P\cdot\mathbf n=\sqrt3\times2\times0.5\times(-0.00496)=-0.00859\ \text{C/m}^2=-0.86\ \mu\text{C/cm}^2 .
\]

The sign refers to positive \(e_{14}\) and this sense of \(\mathbf n\). Dividing the magnitude by the elementary charge gives \(5.4\times10^{12}\) cm⁻². If no free charge screens the film and \(D=0\) inside it, the field is \(-\mathbf P\cdot\mathbf n/(\epsilon_0\epsilon_r)=0.97\) MV/cm, or 1.94 V across 20 nm.

This field in turn strains the film slightly. For normal strain the effective constants are \(e_n=2e_{14}/\sqrt3\) and \(c_n=(C_{11}+2C_{12}+4C_{44})/3\). Zero normal stress adds a strain \(e_nE/c_n\), and \(D=0\) then gives \(E=-\mathbf P\cdot\mathbf n/[\epsilon_0\epsilon_r(1+k^2)]\) with \(k^2=e_n^2/(\epsilon_0\epsilon_rc_n)=0.92\,\%\). The field falls from 0.970 to 0.961 MV/cm, which does not affect the comparison. Second-order piezoelectric terms, for which \(\bar43m\) allows three constants, are left out; with a constant of 5 C/m² the term \(\varepsilon_{yz}\,\mathrm{tr}\,\varepsilon\) alone would shift the polarization by about 8 %.

For class 432 the linear polarization, charge and field are zero. The argument should not replace \(e_{14}\) by a smaller number; it should remove the term.

## What class 432 still allows

A zero linear coefficient does not mean that strain and polarization are unrelated. At second order in strain, the character count gives one constant \(B\):

\[
P_x=B\,\varepsilon_{yz}(\varepsilon_{yy}-\varepsilon_{zz}),
\]

and cyclic. The quarter turn about \(x\) reverses \(\varepsilon_{yz}\) and exchanges \(\varepsilon_{yy}\) with \(\varepsilon_{zz}\). Two sign changes cancel, so the obstacle met at first order is gone. The spring crystal has \(B=0.35\) in its reduced units. This only shows that \(B\) need not vanish: it becomes 0.10 or 0.25 for a spring cutoff of 0.70 or 0.80, and \(-0.03\) for the point \((0.09,0.27,0.35)\).

One consequence is that a strained film can be piezoelectric. Under (001) misfit the crystal has class 422, and a small added shear meets the coefficient

\[
e_{14}^{\text{ind}}=\tfrac12B(\varepsilon_{yy}-\varepsilon_{zz}),\qquad e_{25}^{\text{ind}}=-e_{14}^{\text{ind}},\qquad e_{36}^{\text{ind}}=0 .
\]

With \(\varepsilon_{zz}=-2C_{12}\eta/C_{11}=-1.10\,\%\) and an assumed \(B=5\) C/m², this is \(0.053\) C/m², about a tenth of the zinc-blende value used above. To leading order it is proportional to the misfit, and it does not contradict the theorem, which concerns the unstrained crystal.

The polarization of the film itself is more restricted. Isotropic misfit on (001), (110) or (111) leaves at least two half-turn axes in different directions. A vector unchanged by a half turn lies along its axis, and it cannot lie along two. Such films have no polarization at any order in uniform strain, provided the strained crystal does not spontaneously lower its symmetry. A (112) film keeps the half turn about \([1\bar10]\), which lies in the film plane, so its polarization has no normal component.

For a general orientation, the normal component still vanishes at second order. Continuity of the in-plane strain allows \(\varepsilon_{ij}=\eta\delta_{ij}+\tfrac12(a_in_j+n_ia_j)\). Inserting this in \(\mathbf P\cdot\mathbf n\), the terms in \(a_y^2-a_z^2\) and cyclic cancel, leaving

\[
\mathbf P\cdot\mathbf n=\tfrac12B\sum_{\text{cyc}}n_xa_ya_z(n_y^2-n_z^2).
\]

If some \(n_i=0\), the free-surface condition gives \(a_i=0\), and every term vanishes. Otherwise write \(a_i=\lambda_in_i\). The condition \(\sigma\mathbf n=0\), divided by \(n_i\), has the form \(\lambda_i(C_{44}+\Delta n_i^2)=-K\), with the same \(K\) for all \(i\). If \(K=0\), at most one \(\lambda_i\) can differ from zero, because two vanishing brackets would require \(C_{11}<C_{12}\), which is mechanically unstable; every product such as \(a_ya_z\) is then zero. If \(K\neq0\), taking out the factor \(n_xn_yn_z\lambda_x\lambda_y\lambda_z\) leaves a sum proportional to

\[
\sum_{\text{cyc}}(C_{44}+\Delta n_x^2)(n_y^2-n_z^2)=0,
\]

because both the \(C_{44}\) terms and the \(\Delta\) terms cancel in pairs. This holds for isotropic misfit and linear elasticity. Anisotropic misfit can give a normal component: on (001), \(P_z=B\,\varepsilon_{xy}(\varepsilon_{xx}-\varepsilon_{yy})\), and principal misfits of \(+1\,\%\) and \(-1\,\%\) turned 22.5° from the cube edges give 0.050 μC/cm² for \(B=5\) C/m². For a (123) film with \(B=5\) C/m² the second-order polarization is 0.042 μC/cm², all in the plane. The spring crystal, given the same film strain, has a normal part of \(3.6\times10^{-8}\) against a total of \(2.9\times10^{-5}\). That small remainder must come from orders beyond the second.

Two further effects can imitate piezoelectricity in an experiment:

- **Strain gradients.** Flexoelectricity has three constants in 432. With an assumed effective constant of 1 nC/m, and the whole 1 % misfit relaxing across 20 nm, the polarization is \(10^{-9}\times0.01/(2\times10^{-8})=5\times10^{-4}\) C/m², or 0.050 μC/cm². The field is 0.056 MV/cm, 6 % of that in the zinc-blende film.
- **Bias fields.** Electrostriction gives a strain \(ME^2\). A small signal on top of a bias \(E_0\) sees the slope \(2ME_0\). For an assumed \(M=10^{-21}\) m²/V² and 1 MV/cm this is 0.20 pm/V. A free zinc-blende plate cut along [111] would show \(e_{14}/(\sqrt3\,C_{44})=1.86\) pm/V. The imitation is proportional to the internal field, so a measurement at zero applied voltage does not exclude it if a built-in field remains.

## The real materials

The stiffness, permittivity and \(e_{14}\) above are round values in the rough regime of zinc-blende GaN. They are not data for LiGa5O8, and \(B\), \(M\) and the flexoelectric constant are assumed sizes. The linear zero depends on none of them. It does depend on the class: ordered LiGa5O8 has class 432, while full disorder of Li and Ga on their shared sites gives the ordinary spinel class, which has a centre and also forbids the effect. A real film may also break the assumption of uniform strain, and the flexoelectric estimate gives the size of the effect for the assumed constant if the misfit relaxes evenly across 20 nm. Relaxation concentrated near dislocations would give larger local gradients. Dipoles and charges belonging to the interfaces are outside this bulk analysis, and for a (111) film they can dominate. With formal ionic charges on ideal spinel sites, the (111) planes carry \(+12,-32,+30,-32,+12,+10\) elementary charges per surface cell of area \(\sqrt3a^2\). Every cut between planes then leaves at least five charges per cell to be compensated, about \(4\times10^{14}\) cm⁻² for \(a\approx8.2\) Å. How this is compensated depends on the atomic structure of the interface, not on piezoelectricity.

For the zinc-blende film, cooling or heating by 200 K with an expansion difference of \(3\times10^{-6}\) K⁻¹ changes the misfit by 0.06 %, hence the linear polarization by 6 % of its value. Its field is about a third of a rough breakdown field of 3 MV/cm. The estimate assumes that the film stays fully strained. At 1 % misfit, dislocations can become energetically favourable well below 20 nm, and partial relaxation would lower the linear polarization with the remaining misfit. If full strain were kept, beyond about 33 nm the voltage across the film would exceed a rough gap of 3.2 eV divided by the elementary charge, and the assumption of no free charge would become doubtful.

## Correction requested

The inference from "no centre" to "piezoelectric" should be replaced by a test of the full point group, and the polarization charge should be withdrawn from the channel design. If a channel is observed in a strained 432 film, its charge needs a source other than linear piezoelectricity, such as doping, interface charge from the polar stacking, interface dipoles, a strain gradient or, where the orientation allows it, the second-order response to anisotropic misfit, and these should be examined separately.

## Calculated quantities

```
free linear constants: 1:18, 2:8, m:10, 222:3, mm2:5, 3:6, 32:2, 3m:4, 4:4, -4:4, 422:1, 4mm:3, -42m:2, 6:4, -6:2, 622:1, 6mm:3, -6m2:1, 23:1, 432:0, -43m:1
432 class sums (angle deg, axis type):
    0 edge    18
   90 other    0
  120 other    0
  180 edge    -6
  180 other  -12
432 constants, no index symmetry: 1
432 constants: second-order 1, flexo 3, spontaneous 0
spring crystal, reduced units:
  432  largest |dP/dstrain| 1.6e-12
  23   dPx/dstrain_yz -0.8197
  -43m dPx/dstrain_yz -1.7415
  432  second-order B 0.3544
  432 film (0, 0, 1): |P.n| 6.3e-17, |P| 1.2e-16
  432 film (1, 1, 0): |P.n| 9.8e-17, |P| 1.7e-16
  432 film (1, 1, 1): |P.n| 3.1e-16, |P| 4.4e-16
  432 film (1, 1, 2): |P.n| 3.7e-16, |P| 3.2e-05
  432 film (1, 2, 3): |P.n| 3.6e-08, |P| 2.9e-05
misfit 1.0 %, thickness 20 nm
C11, C12, C44: 290, 160, 155 GPa
e14 0.50 C/m2, relative permittivity 10
(111) normal strain -0.488 %
(111) tensor shear strain_yz -0.496 %
-43m (111) P.n -0.859 uC/cm2
-43m (111) sheet charge 5.36e+12 cm^-2
-43m (111) field 0.970 MV/cm
-43m (111) voltage across film 1.94 V
assumed B 5.0 C/m2; P in uC/cm2:
  (0, 0, 1) -43m |P.n| 0.000; 432 2nd-order |P.n| 0.0000, |P| 0.0000
  (1, 1, 0) -43m |P.n| 0.000; 432 2nd-order |P.n| 0.0000, |P| 0.0000
  (1, 1, 1) -43m |P.n| 0.859; 432 2nd-order |P.n| 0.0000, |P| 0.0000
  (1, 1, 2) -43m |P.n| 0.472; 432 2nd-order |P.n| 0.0000, |P| 0.0462
  (1, 2, 3) -43m |P.n| 0.410; 432 2nd-order |P.n| 0.0000, |P| 0.0420
432 (001) film, induced e14 0.053 C/m2
assumed flexo constant 1.0 nC/m
flexo P 0.050 uC/cm2, field 0.056 MV/cm
assumed electrostriction 1e-21 m2/V2, bias 1.0 MV/cm
electrostrictive strain 1.0e-05
apparent d from bias 0.20 pm/V
-43m free plate d along [111] 1.86 pm/V
plate-attraction strain 1.1e-06
feedback k^2 0.92 %, field with it 0.961 MV/cm
thermal misfit for 200 K: 0.060 % (expansion difference 3e-06 /K)
field / rough breakdown field (3 MV/cm): 0.32
thickness where drop = rough gap 3.2 eV: 33 nm
```
